# Why the polaron's quasiparticle weight is not its inverse mass enhancement: a program that tests the result

```python
"""Weak Froehlich coupling: quasiparticle weight versus mass ratio.

Result under test, for one electron at zero temperature and small alpha:
    Z = 1 - alpha/2        (squared overlap of polaron and bare electron)
    m/m* = 1 - alpha/6     (bare band mass over polaron mass)
and the identity m/m* = Z * (1 + dSigma/d eps_k), Z = 1/(1 - dSigma/dE).

Polaron units: energy hbar*omega, length r_p = sqrt(hbar/(2 m omega)),
bare energy k^2, coupling |V_q|^2 = 4 pi alpha/(volume q^2).
K is the total momentum (along z), q a phonon momentum, Sigma the self-energy.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq


def phonon_grid(n_radial, n_angle, q_max=np.inf):
    """Nodes (q_z, q_perp) and weights of sum_q |V_q|^2 / alpha."""
    x, wx = np.polynomial.legendre.leggauss(n_radial)
    c, wc = np.polynomial.legendre.leggauss(n_angle)
    top = np.arctan(q_max)
    t = top * (x + 1) / 2
    q = np.tan(t)
    wq = wx * top / 2 / np.cos(t) ** 2
    qz = np.outer(q, c).ravel()
    qp = np.outer(q, np.sqrt(1 - c ** 2)).ravel()
    return qz, qp, (np.outer(wq, wc) / np.pi).ravel()


def parabolic(kz, kp):
    return kz ** 2 + kp ** 2


def first_order(K, band, q_max=np.inf):
    """Direct sums per alpha: phonon probability and loss of m/m*."""
    qz, qp, w = phonon_grid(60, 24, q_max)
    gap_K = 1 + band(K - qz, qp) - band(K, 0.0)
    gap_0 = 1 + band(qz, qp)
    probability = np.sum(w / gap_K ** 2)
    mass_loss = np.sum(w * (1 / gap_K - 1 / gap_0)) / band(K, 0.0)
    return probability, mass_loss


def sigma_sum(K, E):
    """One-phonon self-energy per alpha as a direct momentum sum."""
    qz, qp, w = phonon_grid(60, 24)
    return -np.sum(w / (1 + parabolic(K - qz, qp) - E))


# ---- closed forms against direct sums -----------------------------------
for K, E in [(0.5, -0.7), (0.9, 0.2), (1.5, -0.3)]:
    closed = -np.arctan(K / np.sqrt(1 - E)) / K
    assert abs(sigma_sum(K, E) - closed) < 1e-6

weight_loss, mass_loss = first_order(0.01, parabolic)
assert abs(weight_loss - 1 / 2) < 1e-4
assert abs(mass_loss - 1 / 6) < 1e-4

h = 1e-3
slope_E = (sigma_sum(1e-3, h) - sigma_sum(1e-3, -h)) / (2 * h)
slope_k = (sigma_sum(0.02, 0.0) - sigma_sum(0.0, 0.0)) / 0.02 ** 2
assert abs(slope_E + 1 / 2) < 1e-4
assert abs(slope_k - 1 / 3) < 1e-3      # finite step in K

for K in (0.3, 0.6, 0.75):
    assert abs(sigma_sum(K, K ** 2) + np.arcsin(K) / K) < 1e-6
    prob = first_order(K, parabolic)[0]
    assert abs(prob - 0.5 / np.sqrt(1 - K ** 2)) < 1e-5


# ---- diagonalization with at most one phonon, finite alpha --------------
def one_phonon_state(K, alpha):
    qz, qp, w = phonon_grid(40, 16)
    H = np.diag(np.concatenate(([K ** 2], 1 + parabolic(K - qz, qp))))
    H[0, 1:] = H[1:, 0] = np.sqrt(alpha * w)
    energy, vec = eigh(H, subset_by_index=[0, 0])
    prob = vec[:, 0] ** 2
    return energy[0], prob[0], np.sum(qz * prob[1:])


K_small = 0.03
for a in (0.1, 0.5):
    E0, Z_vec, _ = one_phonon_state(0.0, a)
    EK, Z_K, phonon_momentum = one_phonon_state(K_small, a)
    kappa = np.sqrt(1 - E0)
    Z_formula = 1 / (1 + a / (2 * kappa ** 3))
    ratio_formula = Z_formula * (1 + a / (3 * kappa ** 3))
    ratio_diag = (EK - E0) / K_small ** 2
    assert abs(Z_vec - Z_formula) < 1e-5
    assert abs(ratio_diag - ratio_formula) < 2e-4
    # velocity = mean electron velocity; phonon holds one third of K
    assert abs(phonon_momentum / K_small - (1 - ratio_diag)) < 3e-4
    share = phonon_momentum / (K_small * (1 - Z_K))
    assert abs(share - 1 / 3) < 2e-3


# ---- at most two phonons: complete through alpha^2 ----------------------
QZ, QP, W = phonon_grid(40, 16)
ROOT_W = np.sqrt(W)


def sigma_two(K, E, alpha):
    """Self-energy; the two-phonon amplitudes are eliminated exactly and
    the relative azimuth of the two phonons is averaged analytically."""
    along = (QZ[:, None] + QZ[None, :] - K) ** 2 + 2 - E
    low = along + (QP[:, None] - QP[None, :]) ** 2
    high = along + (QP[:, None] + QP[None, :]) ** 2
    G = 1 / np.sqrt(low * high)
    M = -alpha * ROOT_W[:, None] * ROOT_W[None, :] * G
    diagonal = 1 + parabolic(K - QZ, QP) - E - alpha * (G @ W)
    M[np.diag_indices_from(M)] += diagonal
    return -alpha * ROOT_W @ np.linalg.solve(M, ROOT_W)


def two_phonon_polaron(alpha):
    def level(K):
        return brentq(lambda E: K ** 2 + sigma_two(K, E, alpha) - E,
                      K ** 2 - 3 * alpha, K ** 2, xtol=1e-14, rtol=1e-14)
    E0 = level(0.0)
    step = 1e-3
    slope = (sigma_two(0.0, E0 + step, alpha)
             - sigma_two(0.0, E0 - step, alpha)) / (2 * step)
    return E0, 1 / (1 - slope), (level(K_small) - E0) / K_small ** 2


alphas = np.array([0.02, 0.04, 0.06, 0.08])
data = np.array([two_phonon_polaron(a) for a in alphas])
fit_E = np.polyfit(alphas, data[:, 0] / alphas, 3)
fit_Z = np.polyfit(alphas, (data[:, 1] - 1) / alphas, 3)
fit_m = np.polyfit(alphas, (data[:, 2] - 1) / alphas, 3)
assert abs(fit_E[-1] + 1) < 1e-3
assert abs(fit_Z[-1] + 1 / 2) < 1e-3
assert abs(fit_m[-1] + 1 / 6) < 1e-3
# benchmark: closed form of the second-order ground-state energy
E2_closed = -(2 * np.log(1 + np.sqrt(2)) - 1.5 * np.log(2) - np.sqrt(0.5))
assert abs(fit_E[-2] - E2_closed) < 1e-3   # momentum-grid error


# ---- local self-energy: Holstein ring, at most one phonon ---------------
def holstein_state(k, g=0.6, sites=64):
    q = 2 * np.pi * np.arange(sites) / sites
    H = np.diag(np.concatenate(([1 - np.cos(k)], 2 - np.cos(k - q))))
    H[0, 1:] = H[1:, 0] = g / np.sqrt(sites)
    energy, vec = np.linalg.eigh(H)
    return energy[0], vec[0, 0] ** 2


EH0, Z_holstein = holstein_state(0.0)
EHk, _ = holstein_state(0.03)
ratio_holstein = (EHk - EH0) / (1 - np.cos(0.03))
assert abs(ratio_holstein - Z_holstein) < 1e-3

# ---- thermal absorption rate: golden rule with a narrow Lorentzian ------
eta = 1e-3
rate_sum = 2 / np.pi * quad(
    lambda q: 2 * eta / ((q * q - 1) ** 2 + eta ** 2),
    0, 20, points=[0.99, 1.0, 1.01], limit=500)[0]
assert abs(rate_sum - 2) < 5e-3            # finite Lorentzian width

# ---- worked example: GaN drift layer, rough typical parameters ----------
mass, phonon_meV, eps_inf, eps_static = 0.20, 92.0, 5.3, 9.5
gap_eV, density_cm3, T, tau_ps = 3.4, 1e16, 400.0, 0.1
cell_nm3, breakdown = 0.046, 3.0
e, hbar, me = const.e, const.hbar, const.m_e
m_si, quantum = mass * me, phonon_meV * 1e-3 * e
r_p = hbar / np.sqrt(2 * m_si * quantum)
contrast = 1 / eps_inf - 1 / eps_static
alpha = (e ** 2 / (4 * np.pi * const.epsilon_0) * contrast
         / (2 * quantum * r_p))
rydberg = const.Rydberg * const.h * const.c
assert abs(alpha - contrast * np.sqrt(rydberg * mass / quantum)) < 1e-6

Z1, R1 = 1 - alpha / 2, 1 - alpha / 6
mobility = e * tau_ps * 1e-12 / m_si * 1e4      # cm^2/Vs, bare mass
Z2 = Z1 + fit_Z[-2] * alpha ** 2
R2 = R1 + fit_m[-2] * alpha ** 2
_, Z_two, R_two = two_phonon_polaron(alpha)

kT = const.k * T
occupation = 1 / np.expm1(quantum / kT)
width_meV = 2 * alpha * occupation * phonon_meV
k2 = 1.5 * kT / quantum
assert k2 < 1
Z_thermal = 1 - alpha * first_order(np.sqrt(k2), parabolic)[0]
d = 1e-4
v_thermal = 1 + alpha * (sigma_sum(np.sqrt(k2 + d), k2 + d)
                         - sigma_sum(np.sqrt(k2 - d), k2 - d)) / (2 * d)
v_closed = 1 - alpha * (1 / np.sqrt(1 - k2)
                        - np.arcsin(np.sqrt(k2)) / np.sqrt(k2)) / (2 * k2)
assert abs(v_thermal - v_closed) < 1e-4

u = quantum / (gap_eV * e)


def nonparabolic(kz, kp):
    return (np.sqrt(1 + 4 * u * (kz ** 2 + kp ** 2)) - 1) / (2 * u)


def anisotropic(kz, kp):
    return kz ** 2 / 1.1 + kp ** 2


q_zone = (6 * np.pi ** 2 / cell_nm3) ** (1 / 3) * r_p * 1e9
variants = [("mass 10% heavier along z", first_order(0.01, anisotropic)),
            ("nonparabolic band", first_order(0.01, nonparabolic)),
            ("finite Brillouin zone", first_order(0.01, parabolic, q_zone))]
n_si = density_cm3 * 1e6
plasma = hbar * np.sqrt(n_si * e ** 2
                        / (m_si * const.epsilon_0 * eps_inf)) / e * 1e3
N_c = 2 * (m_si * kT / (2 * np.pi * hbar ** 2)) ** 1.5
field = quantum / (e * r_p) * 1e-8

print("GENERAL RESULTS (polaron units, per alpha)")
print(f"phonon probability, direct sum: {weight_loss:.4f}")
print(f"loss of m/m*, direct sum: {mass_loss:.4f}")
print(f"dSigma/dE: {slope_E:.4f}; dSigma/d eps_k: {slope_k:.4f}")
print(f"linear coefficient of Z, two phonons: {fit_Z[-1]:.4f}")
print(f"linear coefficient of m/m*, two phonons: {fit_m[-1]:.4f}")
print(f"alpha^2 coefficient of Z: {fit_Z[-2]:.3f}")
print(f"alpha^2 coefficient of m/m*: {fit_m[-2]:.3f}")
print(f"one-phonon space, alpha = {a}: Z = {Z_vec:.4f}")
print(f"  same state: m/m* = {ratio_diag:.4f}")
print(f"  phonon share of momentum, per phonon: {share:.3f}")
print("Holstein ring, 64 sites, g = 0.6, hopping 0.5, phonon energy 1, at most one phonon")
print(f"  Z = {Z_holstein:.4f}, m/m* = {ratio_holstein:.4f}")
print("GaN EXAMPLE, rough input values")
print(f"band mass: {mass:.2f} m_e; LO phonon: {phonon_meV:.0f} meV")
print(f"dielectric constants: {eps_inf} (fast), {eps_static} (static)")
print(f"gap: {gap_eV} eV; density: {density_cm3:.0e} cm^-3; T: {T:.0f} K")
print(f"polaron length r_p: {r_p * 1e9:.2f} nm")
print(f"alpha: {alpha:.3f}")
print(f"polaron energy shift: {-alpha * phonon_meV:.1f} meV")
print(f"first order: Z = {Z1:.3f}, m/m* = {R1:.3f}")
print(f"polaron mass, m/(m/m*): {mass / R1:.3f} m_e")
print(f"wrong mass, m/Z: {mass / Z1:.3f} m_e")
print(f"assumed scattering time: {tau_ps} ps")
print(f"mobility with polaron mass: {mobility * R1:.0f} cm^2/Vs")
print(f"mobility with wrong mass: {mobility * Z1:.0f} cm^2/Vs")
print(f"wrong mobility is low by: {100 * (1 - Z1 / R1):.1f} %")
print("NEGLECTED EFFECTS, same example")
print(f"through alpha^2: Z = {Z2:.3f}, m/m* = {R2:.3f}")
print(f"two-phonon space: Z = {Z_two:.3f}, m/m* = {R_two:.3f}")
print(f"thermal phonon occupation: {occupation:.3f}")
print(f"level width from absorption, k = 0: {width_meV:.1f} meV")
print(f"mean thermal energy 3kT/2: {k2 * phonon_meV:.1f} meV")
print(f"at that bare energy, first order at T = 0: Z = {Z_thermal:.3f}")
print(f"  velocity over bare velocity: {v_thermal:.3f}")
for name, (p, s) in variants:
    print(f"{name}: Z = {1 - alpha * p:.3f}, m/m* = {1 - alpha * s:.3f}")
print(f"zone radius times r_p: {q_zone:.1f} (cell {cell_nm3} nm^3)")
print(f"plasma energy, fast dielectric constant: {plasma:.1f} meV")
print(f"density over band density of states: {n_si / N_c:.4f}")
print(f"field with drop of one phonon energy over r_p: {field:.2f} MV/cm")
print(f"rough breakdown field over that field: {breakdown / field:.1f}")
print("verified")
```

Printed output:

```
GENERAL RESULTS (polaron units, per alpha)
phonon probability, direct sum: 0.5000
loss of m/m*, direct sum: 0.1667
dSigma/dE: -0.5000; dSigma/d eps_k: 0.3333
linear coefficient of Z, two phonons: -0.5000
linear coefficient of m/m*, two phonons: -0.1667
alpha^2 coefficient of Z: 0.102
alpha^2 coefficient of m/m*: 0.004
one-phonon space, alpha = 0.5: Z = 0.8712
  same state: m/m* = 0.9571
  phonon share of momentum, per phonon: 0.333
Holstein ring, 64 sites, g = 0.6, hopping 0.5, phonon energy 1, at most one phonon
  Z = 0.9031, m/m* = 0.9031
GaN EXAMPLE, rough input values
band mass: 0.20 m_e; LO phonon: 92 meV
dielectric constants: 5.3 (fast), 9.5 (static)
gap: 3.4 eV; density: 1e+16 cm^-3; T: 400 K
polaron length r_p: 1.44 nm
alpha: 0.454
polaron energy shift: -41.7 meV
first order: Z = 0.773, m/m* = 0.924
polaron mass, m/(m/m*): 0.216 m_e
wrong mass, m/Z: 0.259 m_e
assumed scattering time: 0.1 ps
mobility with polaron mass: 813 cm^2/Vs
mobility with wrong mass: 680 cm^2/Vs
wrong mobility is low by: 16.4 %
NEGLECTED EFFECTS, same example
through alpha^2: Z = 0.794, m/m* = 0.925
two-phonon space: Z = 0.809, m/m* = 0.933
thermal phonon occupation: 0.074
level width from absorption, k = 0: 6.2 meV
mean thermal energy 3kT/2: 51.7 meV
at that bare energy, first order at T = 0: Z = 0.657
  velocity over bare velocity: 0.846
mass 10% heavier along z: Z = 0.770, m/m* = 0.925
nonparabolic band: Z = 0.765, m/m* = 0.915
finite Brillouin zone: Z = 0.773, m/m* = 0.924
zone radius times r_p: 15.7 (cell 0.046 nm^3)
plasma energy, fast dielectric constant: 3.6 meV
density over band density of states: 0.0029
field with drop of one phonon energy over r_p: 0.64 MV/cm
rough breakdown field over that field: 4.7
verified
```
